# Diamagnetic shift of a quantum-well subband in an in-plane field

## Problem

An electron of charge $-e$ and effective mass $m=0.067\,m_e$ is confined between two impenetrable walls a distance $L=10$ nm apart. The confinement direction is $z$, and motion in the $x$–$y$ plane is free. A uniform magnetic field $B=10$ T is applied along $y$, parallel to the layers.

The lowest subband is the energy of the lowest confined state as a function of the in-plane wave vector. Calculate how far its minimum moves when the field is switched on, to first order in the potential quadratic in $B$. Then decide whether first order is sufficient for these values.

The model has one parabolic band and one electron. It omits spin and any electric field across the well. SI units are used in the formulas, and energies are quoted in meV.

## First estimate by scaling

The field bends the electron's path in the $x$–$z$ plane, while the walls limit its excursion along $z$. An electron displaced by $z$ from the centre of its motion acquires a momentum of order $eBz$ along $x$, and hence a kinetic energy of order

$$
\frac{(eBz)^2}{2m}.
$$

The shift should therefore be $e^2B^2/2m$ multiplied by a typical squared distance from the centre. For the given values,

$$
\frac{e^2B^2}{2m}=0.13126\ \text{meV/nm}^2 .
$$

The well width sets the distance. The crudest assumption about the electron's position is a uniform density between the walls, for which

$$
\langle z^2\rangle_{\rm uniform}=\frac1L\int_{-L/2}^{L/2}z^2\,dz=\frac{L^2}{12}=8.33\ \text{nm}^2 .
$$

This gives

$$
\Delta E_{\rm estimate}=0.13126\times 8.33\ \text{meV}\approx 1.1\ \text{meV}.
$$

The estimate fixes the dependence on the parameters, $\Delta E\propto B^2L^2/m$. It also suggests that perturbation theory will work, because 1.1 meV is small compared with the spacing of the confined levels, which is 168 meV between the lowest two. The numerical factor depends on the true density, and the position of the subband minimum has so far been assumed.

## Exact solution of the first-order problem

### The Hamiltonian

For charge $-e$ the kinetic momentum is $\mathbf p+e\mathbf A$. Choose $\mathbf A=(Bz,0,0)$. Its curl has the $y$ component $\partial_zA_x-\partial_xA_z=B$, as required, and its other components vanish.

Neither $x$ nor $y$ appears in this Hamiltonian, so the wave function can be written as $e^{i(kx+k_yy)}\psi(z)$. Motion along $y$ adds $\hbar^2k_y^2/2m$, which is smallest at $k_y=0$. What remains is

$$
H(k)=\frac{p_z^2}{2m}+\frac{(\hbar k+eBz)^2}{2m},\qquad \psi(\pm L/2)=0,
$$

with the origin at the centre of the well. Define $X=-\hbar k/(eB)$. Then $\hbar k+eBz=eB(z-X)$, and

$$
H=\frac{p_z^2}{2m}+\frac{e^2B^2}{2m}(z-X)^2 .
$$

The wave number thus sets the centre $X$ of a magnetic parabola, while the walls stay where they are. The subband minimum is found by choosing the best $X$.

### Where the minimum lies

Let $E(X)$ be the ground-state energy at fixed $B>0$. Reflection $z\to-z$ exchanges $X$ and $-X$, so $E(X)=E(-X)$. This makes $X=0$ a stationary point, but a further argument is needed to show that it is the minimum.

The Hellmann–Feynman theorem states that the derivative of the energy is the expectation value of the derivative of $H$. Therefore

$$
\frac{dE}{dX}=\frac{e^2B^2}{m}\bigl(X-\langle z\rangle\bigr).
$$

If $\langle z\rangle<X$ for every $X>0$, the energy rises steadily away from the centre.

For $X\ge L/2$ the inequality is immediate, since every point inside the well has $z<X$. For $0<X<L/2$, measure position from the centre of the parabola, $w=z-X$. The right wall is then at $w=a$ and the left wall at $w=-b$, where

$$
a=\frac L2-X,\qquad b=\frac L2+X>a .
$$

The ground state $\psi(w)$ can be taken real and positive between the walls. Its mirror image $\varphi(w)=\psi(-w)$ obeys the same differential equation on $0\le w\le a$, because the potential is even in $w$. Multiply the equation for $\psi$ by $\varphi$, the equation for $\varphi$ by $\psi$, and subtract. The potential and energy terms cancel, leaving $\varphi\psi''-\psi\varphi''=0$. Hence the Wronskian

$$
W=\varphi\psi'-\psi\varphi'
$$

is constant on this interval.

At the right wall $\psi(a)=0$, so $W=\varphi(a)\psi'(a)$. Here $\varphi(a)=\psi(-a)>0$, because $-a$ lies inside the well. Also $\psi'(a)<0$: the positive function $\psi$ falls to zero at the wall, and its slope cannot vanish there too without making $\psi$ zero everywhere. Thus $W<0$, and

$$
\frac{d}{dw}\left(\frac{\psi}{\varphi}\right)=\frac{W}{\varphi^2}<0 .
$$

The ratio $\psi/\varphi$ equals 1 at $w=0$, so $\psi(w)<\psi(-w)$ for $0<w\le a$. The electron is more likely to be found on the side of the more distant wall. Pairing the points $w$ and $-w$ gives

$$
\langle w\rangle=\int_0^a w\left[\psi(w)^2-\psi(-w)^2\right]dw-\int_a^b w\,\psi(-w)^2\,dw<0 .
$$

Both contributions are negative, so $\langle z\rangle<X$ and $dE/dX>0$ for $X>0$. By symmetry the energy also rises as $X$ moves to negative values. In this model the subband minimum therefore lies at $X=0$, or $k=0$ in the present gauge, for every field strength.

The result has a simple mechanical meaning. The velocity along $x$ is $(\hbar k+eBz)/m$, whose mean is $eB(\langle z\rangle-X)/m$. It vanishes at the minimum, although the velocity at a given $z$ is $eBz/m$, which is zero only at the centre of the well.

### The first-order energy

At $X=0$ the Hamiltonian is the field-free well plus

$$
V=\frac{e^2B^2}{2m}z^2 .
$$

The unperturbed states are

$$
\psi_n(z)=\sqrt{\frac2L}\,\sin\frac{n\pi u}{L},\qquad u=z+\frac L2,
$$

with energies $E_n=n^2E_1$ and

$$
E_1=\frac{\hbar^2\pi^2}{2mL^2}=56.12\ \text{meV}.
$$

First-order theory needs $\langle1|z^2|1\rangle$, and the later accuracy check needs $\langle n|z^2|1\rangle$. The two can be found together. From $2\sin\alpha\sin\beta=\cos(\alpha-\beta)-\cos(\alpha+\beta)$,

$$
\langle n|z^2|1\rangle=I_{n-1}-I_{n+1},\qquad
I_j=\frac1L\int_0^L\left(u-\frac L2\right)^2\cos\frac{j\pi u}{L}\,du .
$$

For even $n$ the element vanishes, because $\psi_n$ is odd about the centre while $z^2\psi_1$ is even. For odd $n$ the index $j$ is even. If $j=0$, the integral is the uniform average, $I_0=L^2/12$. If $j$ is even and nonzero, set $\kappa=j\pi/L$ and integrate by parts. The boundary term contains $\sin\kappa u$ and vanishes at both ends, so

$$
I_j=-\frac{2}{L\kappa}\int_0^L\left(u-\frac L2\right)\sin\kappa u\,du .
$$

A second integration by parts gives

$$
\int_0^L\left(u-\frac L2\right)\sin\kappa u\,du
=\left[-\frac{(u-L/2)\cos\kappa u}{\kappa}\right]_0^L+\frac1\kappa\int_0^L\cos\kappa u\,du .
$$

The cosine equals 1 at both ends, so the bracket is $-L/(2\kappa)-L/(2\kappa)=-L/\kappa$. The last integral covers a whole number of periods and vanishes. Hence

$$
I_j=\frac{2}{\kappa^2}=\frac{2L^2}{\pi^2j^2}.
$$

Setting $n=1$ gives

$$
\langle z^2\rangle=I_0-I_2=L^2\left(\frac1{12}-\frac1{2\pi^2}\right).
$$

Since $\langle z\rangle=0$, this is also the variance of the position. The first-order shift of the minimum is

$$
\boxed{\Delta E^{(1)}=\frac{e^2B^2L^2}{2m}\left(\frac1{12}-\frac1{2\pi^2}\right)}
$$

The bracket equals 0.032673, so the variance is $3.267\ \text{nm}^2$ and the rms distance from the centre is 1.81 nm. Numerically,

$$
\Delta E^{(1)}=0.13126\times3.267\ \text{meV}=0.429\ \text{meV},
$$

or $6.87\times10^{-23}$ J. The shift is positive: the field adds kinetic energy along $x$ and leaves the walls unchanged.

### The same shift with the origin at a wall

An energy shift cannot depend on where $z=0$ is placed. Put the origin at the left wall and use $A_x=Bu$. The magnetic term becomes $(\hbar k+eBu)^2/2m$. The minimum still requires the parabola to be centred at $u=L/2$, so

$$
k_{\min}=-\frac{eBL}{2\hbar}=-0.0760\ \text{nm}^{-1}.
$$

At this wave number the magnetic term is $e^2B^2(u-L/2)^2/2m$, and the first-order result is unchanged. For a general origin the formula therefore contains the variance $\langle z^2\rangle-\langle z\rangle^2$.

If $k=0$ is retained in this second gauge, the relevant average is

$$
\langle u^2\rangle=3.267+\left(\frac{10}{2}\right)^2=28.27\ \text{nm}^2,
$$

which gives 3.71 meV. This is the first-order shift of a different point on the subband. The excess over 0.43 meV is $(e^2B^2/2m)(L/2)^2=3.28$ meV, the kinetic energy associated with the nonzero mean velocity along $x$.

## Comparison of the estimate and the solution

The scaling estimate and the first-order solution have the same dependence on $B$, $L$ and $m$. Their ratio is a pure number:

$$
\frac{\Delta E^{(1)}}{\Delta E_{\rm estimate}}
=12\left(\frac1{12}-\frac1{2\pi^2}\right)
=1-\frac6{\pi^2}=0.39 .
$$

The estimate is too large because a uniform density puts too much weight near the walls. The actual density, proportional to $\cos^2(\pi z/L)$, vanishes there and is greatest at the centre, where the magnetic potential is zero.

### Is first order sufficient?

For odd $n\ge3$, the integrals above give

$$
\langle n|z^2|1\rangle=\frac{2L^2}{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]
=\frac{8nL^2}{\pi^2(n^2-1)^2}.
$$

The second-order correction is

$$
\Delta E^{(2)}=-\sum_{n=3,5,\ldots}\frac{|\langle n|V|1\rangle|^2}{E_1(n^2-1)} .
$$

The first term shows its size. For $n=3$ the matrix element of $z^2$ is $3L^2/(8\pi^2)=3.80\ \text{nm}^2$, so that of $V$ is 0.499 meV. The energy denominator is $8E_1=449$ meV, and the contribution is

$$
-\frac{(0.499)^2}{449}\ \text{meV}=-0.00055\ \text{meV}.
$$

The full sum is $-0.00056$ meV, or $-0.13\%$ of the first-order shift. Diagonalizing the Hamiltonian on a fine grid, without perturbation theory, gives 0.4283 meV, in agreement with the sum of the two orders. It lies below the first-order value, as it must: $\psi_1$ is a valid trial function for the full Hamiltonian, so $E_1+\Delta E^{(1)}$ is a variational upper bound.

The control parameter follows from the scaling of the two terms. The first order varies as $e^2B^2L^2/m$. The second varies as the square of this energy divided by $\hbar^2/(mL^2)$. Their ratio is proportional to

$$
\frac{e^2B^2L^4}{\hbar^2}=\left(\frac{L}{\ell}\right)^4,\qquad \ell=\sqrt{\frac{\hbar}{eB}},
$$

and the mass cancels. Here $\ell=8.11$ nm, so $(L/\ell)^4=2.3$. This is not small, but its numerical coefficient is: dividing 0.0013 by 2.3 gives about $6\times10^{-4}$. The condition $L\ll\ell$ is therefore stricter than this problem requires.

The fourth power matters in wider wells. At the same field and mass, a 20 nm well has a first-order shift of 1.715 meV, four times larger. Its second-order correction is $-0.036$ meV, or $-2.1\%$ of the first order, which is sixteen times the relative correction at 10 nm. Diagonalization gives 1.680 meV.

For $L\gg\ell$ the expansion fails. The walls then hardly affect a state centred in the well, and the lowest energy approaches that of a free Landau level, $\hbar eB/(2m)=8.64$ meV at 10 T. The first-order shift would instead continue to grow as $L^2$.

### A real well

The mass and width are in the range of a GaAs well between AlGaAs barriers, and 10 T is a strong laboratory field. Of the simplifications sized below, the hard walls change the shift most. As rough typical values, take a barrier height of 250 meV and a barrier mass of $0.09\,m_e$, keeping the width and field fixed. With a position-dependent mass, the first-order shift at the symmetric point $k=0$ is $(e^2B^2/2)\langle z^2/m(z)\rangle$. It comes to 0.775 meV, and diagonalization of the finite well gives 0.772 meV. The hard-wall value is thus too small by a factor of about 1.8 for these barriers, even though, within the hard-wall model, first order is accurate to about a tenth of a percent.

The probability in the barriers is just 3.2%, but it sits at large $|z|$ and supplies 0.104 meV of the 0.775 meV. The other 0.671 meV comes from inside the well, where the state also spreads, since it no longer has to vanish at the interfaces. The confinement energy shows the combined effect: it falls from 56.1 to 30.7 meV. A hard-wall well with that lower energy would have a squared width larger by $56.1/30.7=1.83$. Since the hard-wall shift varies as $L^2$, this suggests $0.429\times1.83=0.78$ meV, close to the finite-well result. The closeness depends on the barrier values: at the same height, the first-order shift is 8% above this estimate for a barrier mass of $0.067\,m_e$ and 8% below it for $0.12\,m_e$, so the argument is a rough guide.

Other omissions can be sized separately, with the hard walls retained:

- **Nonparabolic band.** Let the energy $E$ obey $E(1+E/E_g)=\varepsilon$, where $\varepsilon$ is the parabolic energy and $E_g$ is roughly 1500 meV. Differentiation gives $dE=d\varepsilon/(1+2E/E_g)$. The shift falls to 0.400 meV, about 7% below the parabolic value. This form is isotropic; the anisotropic (warping) terms of the real GaAs band increase the in-plane mass further and, with literature values of their coefficients, raise the reduction to roughly 10% or more. How much more depends on the operator ordering of the term in $k_x^2k_z^2$, which becomes $z^2p_z^2$ in the field.
- **Spin.** For a rough $g$-factor magnitude of 0.4, the Zeeman energy is about $\pm0.1$ meV. It is linear in $B$. If $g$ does not depend on the field, averaging the two spin energies removes it.
- **Field alignment.** A tilt of $1^\circ$ out of the plane produces a perpendicular field $B\sin1^\circ$. If its coupling to the confined motion is neglected, its Landau zero-point energy is $\tfrac12(17.28\ \text{meV})\sin1^\circ=0.151$ meV, about a third of the calculated shift.
- **Well width.** One extra monolayer, roughly 0.28 nm, lowers $E_1$ by 3.0 meV, several times the diamagnetic shift. It changes the shift itself by just 0.024 meV. For the finite well above, the corresponding changes are 1.2 meV and 0.032 meV. Comparing energies with and without field in a region of fixed width therefore avoids most of this uncertainty.
- **Temperature.** The thermal energy is 0.34 meV at 4 K and 25.9 meV at 300 K. At room temperature the thermal spread of electron energies is much larger than the shift, although the minimum calculated in this model does not depend on temperature.

The value 0.43 meV is thus the accurate answer for the hard-wall model. For a GaAs well with barriers like those above, the largest of the corrections sized here comes from the confinement potential, provided the field lies within about $2^\circ$ of the plane; at $2.3^\circ$ the Landau zero-point energy is as large. An electric field of 100 kV/cm across the finite well would lower its shift by roughly 10%. The numerical output lists the main values at higher precision.

## Values computed for the example and the checks

```
well width L = 10.0 nm
mass ratio m/m_e = 0.067
in-plane field B = 10.0 T
confinement energy E1 = 56.124 meV
spacing E2 - E1 = 168.37 meV
spacing E3 - E1 = 448.99 meV
magnetic length = 8.113 nm
factor 1/12 - 1/(2 pi^2) = 0.032673
variance of z = 3.2673 nm^2
rms width = 1.8076 nm
e^2 B^2/(2m) = 0.13126 meV/nm^2
first-order shift = 0.42885 meV
first-order shift in SI = 6.8709e-23 J
second-order correction = -0.000561 meV
second/first order = -0.131 %
shift by diagonalization = 0.42829 meV
wall origin: k at minimum, formula = -0.07596 1/nm
wall origin: k at minimum, search = -0.07596 1/nm
wall origin: shift at minimum = 0.42829 meV
wall origin: <z^2> = 28.267 nm^2
wall origin: naive shift at k=0 = 3.710 meV
20 nm well: first-order shift = 1.7154 meV
20 nm well: second-order correction = -0.0359 meV
20 nm well: shift by diagonalization = 1.6803 meV
barrier height (rough) = 250 meV
barrier mass ratio (rough) = 0.09
finite well: E1 = 30.69 meV
finite well: probability in barriers = 3.2 %
finite well: first-order shift = 0.775 meV
finite well: shift by diagonalization = 0.772 meV
band gap (rough) = 1500 meV
hard-wall shift, nonparabolic band = 0.400 meV
g factor magnitude (rough) = 0.4
Zeeman energy, plus or minus = 0.116 meV
cyclotron energy at full field = 17.28 meV
field tilt = 1.0 degree
half cyclotron energy from tilt = 0.151 meV
monolayer thickness (rough) = 0.28 nm
fall of E1 for one more monolayer = 3.02 meV
rise of shift for one more monolayer = 0.0244 meV
thermal energy at 4 K = 0.345 meV
thermal energy at 300 K = 25.852 meV
```
